How does strain move the Dirac points of graphene, and what happens at the centre of a blister?

Question

I have a graphene monolayer clamped over a round hole and pressurised from below, so that it bulges into a blister. At the centre the sheet is stretched equally in all directions. If stretching changes the hopping between neighbouring atoms, how far do the Dirac points move, and in which direction in each valley? Can the shift be written as a vector potential, and what is its value at the blister centre? I would like to see the signs and prefactors derived.

Answer

The shift depends on the difference uxx − uyy and on the shear uxy. Both vanish under isotropic strain, so the vector potential is zero at the blister centre. The derivation follows.

1. Premises and conventions

• There is one orbital per atom, the orbitals are orthogonal, and all on-site energies equal zero. Electrons hop between nearest neighbours with amplitude −t, where t > 0.

• The unstrained bond length is a. The x axis runs along the zigzag direction. The three vectors from an A atom to its B neighbours are

d₁ = a (0, 1)
d₂ = a (√3/2, −1/2)
d₃ = a (−√3/2, −1/2)

• The hopping depends on the bond length ℓ alone. Its logarithmic slope defines β = −d ln t / d ln ℓ, taken at ℓ = a.

• The atom at reference position r moves in the plane by w(r) and upward by h(r). The same smooth functions apply to both sublattices.

• Gradients of w and squared gradients of h are small quantities of the same order. I keep the first order.

• Wavevectors are conjugate to the reference positions, meaning the positions before deformation. The elementary charge e is positive, and ξ = ±1 labels the valley.

2. From strain to hopping

After deformation, the two ends of bond n are separated in the plane by dₙ + (dₙ·∇)w and vertically by dₙ·∇h. To first order the squared length is

ℓₙ² = a² + 2 dₙ·(dₙ·∇)w + (dₙ·∇h)² = a² + 2 dₙ·u·dₙ

with the strain tensor

uij = ½(∂i wj + ∂j wi + ∂i h ∂j h).

The antisymmetric part of ∂i wj drops out because it is contracted with the symmetric product of dₙ with itself. Taking the square root gives ℓₙ − a = dₙ·u·dₙ / a. The definition of β then gives

δtₙ = −βt (ℓₙ − a)/a = −βt εₙ, where εₙ = dₙ·u·dₙ / a².

Inserting the three bond vectors:

ε₁ = uyy
ε₂ = (3uxx + uyy)/4 − (√3/2) uxy
ε₃ = (3uxx + uyy)/4 + (√3/2) uxy

3. The condition for a Dirac point

Take uniform strain first. A Bloch state has amplitude α exp(ik·r) on A atoms and b exp(ik·r) on B atoms. The Schrödinger equation on the two sublattices reads

E α = H(k) b,  E b = H(k)* α,

H(k) = −Σₙ (t + δtₙ) exp(ik·dₙ).

Hence E = ±|H(k)|, and the bands touch where H(k) = 0.

Without strain, three phase factors of equal weight must add to zero. This requires them to be spaced by 2π/3 around the unit circle. The two possible orderings are the two valleys, represented by

K = ξ (4π/(3√3 a), 0).

At K the phase factors Pₙ = exp(iK·dₙ) are

P₁ = 1
P₂ = exp(2πiξ/3) = −1/2 + iξ√3/2
P₃ = exp(−2πiξ/3) = −1/2 − iξ√3/2

and their sum is zero.

4. Expansion around K

Set k = K + q. The shift q of the touching point will be of first order in strain, so products of q with δtₙ are of second order and are dropped, as are terms in q². What remains is

H = −it q·(Σₙ Pₙ dₙ) − Σₙ Pₙ δtₙ.

The first sum, component by component:

x: a(√3/2)(P₂ − P₃) = (3a/2) iξ
y: a[P₁ − (P₂ + P₃)/2] = 3a/2

Therefore

−it q·(Σₙ Pₙ dₙ) = −it (3a/2)(iξ qx + qy) = (3ta/2)(ξ qx − i qy).

This is the unstrained Dirac Hamiltonian with velocity v = 3ta/(2ħ).

For the second sum, use δtₙ = −βt εₙ:

−Σₙ Pₙ δtₙ = βt [ε₁ − ½(ε₂ + ε₃) + iξ(√3/2)(ε₂ − ε₃)].

The step 2 expressions give

ε₁ − ½(ε₂ + ε₃) = uyy − (3uxx + uyy)/4 = −¾(uxx − uyy)
ε₂ − ε₃ = −√3 uxy

so that

−Σₙ Pₙ δtₙ = −¾βt [(uxx − uyy) + 2iξ uxy].

5. Reading off the shift

Look for a vector Q that puts the sum of both parts into the form

H = ħv [ξ(qx − Qx) − i(qy − Qy)].

Comparing real parts gives ħv ξ Qx = ¾βt(uxx − uyy). Comparing imaginary parts gives ħv Qy = −(3/2)ξβt uxy. With ħv = 3ta/2 and ξ² = 1,

Q = ξ (β/(2a)) (uxx − uyy, −2uxy).

H vanishes at q = Q, so Q is the displacement of the Dirac point from K.

The factor ξ makes the two displacements opposite. Real hopping amplitudes require this: they give H(−k) = H(k)*, so a zero at k implies a zero at −k.

6. The vector potential

Define A by eA = ħQ. Then

H = v [ξ(ħqx − eAx) − i(ħqy − eAy)],

A = ξ (ħβ/(2ea)) (uxx − uyy, −2uxy).

The sign belongs to this definition. An electron has charge −e, so an electromagnetic vector potential A_em enters as ħq + eA_em. In a given valley the strain therefore acts like A_em = −A. The electromagnetic potential has the same sign in both valleys, while A changes sign with ξ.

7. Strain that varies in space

A blister has non-uniform strain. Let the strain vary slowly over one bond length, and write the amplitudes as exp(iK·r) times smooth envelopes F_A(r) and F_B(r). The equation on an A atom becomes

E F_A(r) = −Σₙ [t + δtₙ(r)] Pₙ F_B(r + dₙ).

Expand F_B(r + dₙ) = F_B(r) + dₙ·∇F_B(r), and keep terms of first order in either the strain or the gradient. The two sums are those of step 4, with q replaced by −i∇ and uij by uij(r). The formula for A thus holds point by point.

If A = ∇χ for some function χ(r), multiplying both envelopes by exp(ieχ/ħ) removes A from the equation. What cannot be removed this way is the pseudo-magnetic field B = ∂x Ay − ∂y Ax.

8. Strain in the blister

Take a shallow round blister of radius R with an assumed parabolic height profile

h = h₀(1 − r²/R²).

The sheet is modelled as isotropic and linearly elastic with Poisson ratio ν. It has no strain before pressurising and is clamped at the rim, and the pressure acts vertically. With radial displacement w(r), the strains are

u_rr = dw/dr + ½(dh/dr)²,  u_θθ = w/r.

The radial and hoop tensions are proportional to u_rr + νu_θθ and u_θθ + νu_rr. In-plane force balance reads

d/dr [r(u_rr + νu_θθ)] = u_θθ + νu_rr.

Try w = s r(1 − r²/R²), which vanishes at the rim. With η = h₀²/R² the strains become

u_rr = s + (2η − 3s) r²/R²
u_θθ = s − s r²/R²

The constant terms of the force balance agree for any s. The r² terms require

3[2η − (3 + ν)s] = −s + ν(2η − 3s),

which gives 8s = (6 − 2ν)η, or

s = (3 − ν)h₀²/(4R²).

At the centre u_rr = u_θθ = s. The slope of h vanishes there, so this strain comes entirely from the in-plane displacement. In Cartesian components uxx = uyy = s and uxy = 0, hence

A(centre) = 0 in both valleys.

For this isotropic strain the conclusion does not need the expansion in q. All three hoppings become t(1 − βs), and this common factor multiplies a sum of phases that still vanishes at K. The slope of the Dirac cone in reference coordinates is multiplied by 1 − βs. In coordinates measured on the stretched sheet, lengths are larger by the factor 1 + s, so the same Bloch phases belong to the wavevector K/(1 + s). That is a rescaling of the whole reciprocal lattice.

Away from the centre the two strains differ:

u_rr − u_θθ = 2(η − s) r²/R² = g r², with g = (1 + ν)h₀²/(2R⁴).

Rotating to Cartesian axes gives uxx − uyy = g(x² − y²) and 2uxy = 2gxy, so

A = ξ (ħβg/(2ea)) (x² − y², −2xy).

Here ∂x Ay and ∂y Ax both equal −2y times the same prefactor. So B = 0 throughout this model blister, although A is nonzero away from the centre.

9. Numbers

Consider a blister of height h₀ = 100 nm and radius R = 1000 nm. The model sheet has assumed values a = 0.14 nm, β = 3 and ν = 0.2.

At the centre:

• isotropic strain s = 0.700 percent
• reduction of all three hoppings βs = 2.10 percent
• Dirac-point shift Q = 0 and vector potential A = 0

For contrast, move r = 500 nm from the centre along the zigzag direction:

• strain difference uxx − uyy = 0.150 percent
• Dirac-point shift Qx = ξ × 0.0161 nm⁻¹
• vector potential Ax = ξ × 1.06 × 10⁻⁸ V s/m

The off-centre shift can be checked without expanding in q. On this line ε₂ = ε₃, so for ky = 0 the condition H = 0 is

(1 − βε₁) + 2(1 − βε₂) cos(√3 a kx/2) = 0.

Its numerical solution near K in the valley ξ = +1 gives a shift of 0.0164 nm⁻¹, which differs from the first-order result by 2.0 percent. At the centre, where ε₁ = ε₂ = s, the same condition reduces to cos(√3 a kx/2) = −1/2. Its solution is K itself, so the isotropically strained centre has no Dirac-point shift.